# Jackson kernel and energy resolution of the kernel polynomial method

The kernel polynomial method (KPM) reconstructs a spectral density from $N$ Chebyshev moments. A finite set of moments turns each energy level into a peak of finite width. This page derives the damping factors that keep every such peak non-negative and normalised while minimising a mean square width, and then derives the width itself as a function of energy and $N$.

## 1. Premises and conventions

- The Hamiltonian $H$ is a Hermitian matrix of dimension $D$ with eigenvalues $E_k$, all in $[-S,S]$. The rescaled energy is $x=E/S$, and a level sits at $a=E_k/S$, so $-1\le a\le 1$.
- The Chebyshev polynomials are $T_n(x)=\cos(n\arccos x)$.
- $N\ge 2$ is the number of moments, with indices $n=0,\dots,N-1$.
- We abbreviate
$$q=\frac{\pi}{N+1}.$$
- "Resolution" means the standard deviation of the peak that replaces a single level. It is $\sigma$ in the variable $x$ and $\sigma_E=S\sigma$ in energy.

With $x=\cos\varphi$, the Chebyshev weight becomes uniform in angle:
$$\int_{-1}^{1}\frac{dx}{\pi\sqrt{1-x^2}}\,f(x)=\frac1\pi\int_0^\pi d\varphi\,f(\cos\varphi).$$
Since $T_n(\cos\varphi)=\cos n\varphi$, orthogonality of the cosines gives
$$\int_{-1}^{1}\frac{T_m(x)T_n(x)}{\pi\sqrt{1-x^2}}\,dx=\begin{cases}1,&m=n=0\\ \tfrac12,&m=n\ge1\\ 0,&m\ne n.\end{cases}\tag{1}$$

## 2. What a finite expansion does to a level

The density of states in the rescaled variable is
$$\rho(x)=\frac1D\sum_k\delta(x-E_k/S),\qquad \mu_n=\int_{-1}^{1}\rho(x)T_n(x)\,dx .$$
KPM keeps $N$ moments and multiplies each by a real factor $g_n$:
$$\rho_N(x)=\frac{1}{\pi\sqrt{1-x^2}}\Big[g_0\mu_0+2\sum_{n=1}^{N-1}g_n\mu_nT_n(x)\Big].$$
This map is linear in $\rho$, so it suffices to know its action on one level. For $\rho(x)=\delta(x-a)$ the moments are $\mu_n=T_n(a)$, and the level becomes
$$\delta_N(x;a)=\frac{1}{\pi\sqrt{1-x^2}}\Big[g_0+2\sum_{n=1}^{N-1}g_nT_n(a)T_n(x)\Big].\tag{2}$$
Multiplying by $T_m(x)$, integrating and using (1) gives
$$\int_{-1}^{1}T_m(x)\,\delta_N(x;a)\,dx=g_m\,T_m(a),\qquad g_m=0\ \text{for}\ m\ge N.\tag{3}$$
Every moment of the peak that we need follows from (3).

## 3. Positivity and normalisation

**Normalisation.** Setting $m=0$ in (3) shows that the peak has unit area when $g_0=1$.

**Positivity.** Write $x=\cos\varphi$ and $a=\cos\theta$. The bracket in (2) is
$$K(\varphi,\theta)=g_0+2\sum_{n=1}^{N-1}g_n\cos n\varphi\cos n\theta=\tfrac12\big[k(\varphi-\theta)+k(\varphi+\theta)\big],$$
with
$$k(\varphi)=g_0+2\sum_{n=1}^{N-1}g_n\cos n\varphi .$$
If $k\ge0$ everywhere, then $K\ge0$. Conversely, $K(\varphi,0)=k(\varphi)$, so $K\ge0$ requires $k\ge0$ on $[0,\pi]$, and therefore everywhere, because $k$ is even and periodic. The condition on the peak is thus a condition on a function of one angle.

The Fejér–Riesz theorem states that a trigonometric polynomial of degree at most $N-1$ that is non-negative for all real $\varphi$ can be written as
$$k(\varphi)=\Big|\sum_{\nu=0}^{N-1}a_\nu e^{i\nu\varphi}\Big|^2$$
with complex coefficients $a_\nu$. Comparing the coefficients of $e^{in\varphi}$ gives
$$g_n=\sum_{\nu=0}^{N-1-n}a_\nu^*a_{\nu+n}.\tag{4}$$
In particular, $g_0=\sum_\nu|a_\nu|^2=1$: the coefficients form a unit vector.

## 4. The width to be minimised

The peak width depends on $a$, so one number has to be chosen as the criterion. We take the mean square distance between $x$ and $a$, averaged over $a$ with the Chebyshev weight:
$$Q=\int_{-1}^{1}\frac{da}{\pi\sqrt{1-a^2}}\int_{-1}^{1}dx\,(x-a)^2\,\delta_N(x;a).$$
To evaluate the inner integral, use $x=T_1(x)$ and $x^2=\tfrac12[1+T_2(x)]$. Equation (3) then gives
$$\langle x\rangle=g_1a,\qquad \langle x^2\rangle=\tfrac12\big[1+g_2(2a^2-1)\big],\tag{5}$$
and the inner integral is
$$\langle x^2\rangle-2a\langle x\rangle+a^2=\tfrac12\big[1+g_2(2a^2-1)\big]-2a^2g_1+a^2 .$$
Under the Chebyshev weight the average of $a^2$ is $\tfrac12$, so the average of $2a^2-1$ vanishes. What remains is
$$Q=\tfrac12-g_1+\tfrac12=1-g_1.\tag{6}$$
Minimising the width means maximising $g_1$.

## 5. The optimum is an eigenvector

From (4), and because $g_1$ is real,
$$g_1=\frac12\sum_{\nu=0}^{N-2}\big(a_\nu^*a_{\nu+1}+a_{\nu+1}^*a_\nu\big)=\mathbf a^\dagger M\mathbf a,$$
where $M$ is the $N\times N$ matrix with $\tfrac12$ on the two diagonals next to the main one and zero elsewhere. For a unit vector, the largest value of this quadratic form is the largest eigenvalue of $M$.

The eigenvalue equation reads
$$\tfrac12(a_{\nu-1}+a_{\nu+1})=\lambda a_\nu,\qquad a_{-1}=a_N=0 .$$
This is a chain with hard ends. Try $a_\nu\propto\sin[(\nu+1)p]$. The sum of the two neighbours is $2\cos p\,\sin[(\nu+1)p]$, so $\lambda=\cos p$. The left end condition holds by construction. The right one requires $\sin[(N+1)p]=0$, so
$$p_j=\frac{\pi j}{N+1},\qquad j=1,\dots,N .$$
The cosine decreases strictly on $(0,\pi)$. These are therefore $N$ different eigenvalues of an $N\times N$ matrix, which is the whole spectrum. The largest belongs to $j=1$ and is non-degenerate:
$$g_1=\cos q,\qquad Q_{\min}=1-\cos q .$$

For the normalisation, note that $\sum_{m=0}^{N}e^{2imq}=0$, because $e^{2iq}\neq1$ is an $(N+1)$-th root of unity. Therefore
$$\sum_{m=1}^{N}\sin^2mq=\frac12\sum_{m=0}^{N}(1-\cos2mq)=\frac{N+1}{2},$$
and the optimal coefficients are
$$a_\nu=\sqrt{\frac{2}{N+1}}\,\sin[(\nu+1)q].\tag{7}$$
A common phase is still free, but it cancels in (4). The factors $g_n$ are therefore unique.

## 6. Summing the damping factors

Insert (7) into (4), set $m=\nu+1$, and use $2\sin A\sin B=\cos(A-B)-\cos(A+B)$:
$$g_n=\frac{1}{N+1}\sum_{m=1}^{N-n}\big[\cos nq-\cos(2m+n)q\big].$$
The first term gives $(N-n)\cos nq$. For the second, use
$$2\sin q\,\cos(2m+n)q=\sin(2m+n+1)q-\sin(2m+n-1)q ,$$
so that the sum telescopes:
$$\sum_{m=1}^{N-n}\cos(2m+n)q=\frac{\sin(2N-n+1)q-\sin(n+1)q}{2\sin q}.$$
Since $2N-n+1=2(N+1)-(n+1)$ and $2(N+1)q=2\pi$, the first sine equals $-\sin(n+1)q$. The sum is therefore $-\sin(n+1)q/\sin q$, and
$$g_n=\frac{1}{N+1}\Big[(N-n)\cos nq+\frac{\sin(n+1)q}{\sin q}\Big].$$
Expanding $\sin(n+1)q=\sin nq\cos q+\cos nq\sin q$ gives the **Jackson kernel**:
$$\boxed{g_n=\frac{(N-n+1)\cos\dfrac{\pi n}{N+1}+\sin\dfrac{\pi n}{N+1}\,\cot\dfrac{\pi}{N+1}}{N+1}}\tag{8}$$
Two checks follow directly. At $n=0$ the formula returns $g_0=1$. At $n=N$ we have $\cos Nq=-\cos q$ and $\sin Nq=\sin q$, so it returns $g_N=0$, in agreement with the truncation.

## 7. The kernel in closed form

The angular function $k(\varphi)$ can also be summed. Let $z=e^{i\varphi}$ and
$$P(z)=\sum_{\nu=0}^{N-1}\sin[(\nu+1)q]\,z^\nu .$$
Multiply $P$ by $1-2z\cos q+z^2$. The recursion of Section 5 cancels every coefficient from $z^1$ to $z^N$. The constant term is $\sin q$, and the coefficient of $z^{N+1}$ is $\sin Nq=\sin q$. Hence
$$P(z)=\sin q\,\frac{1+z^{N+1}}{1-2z\cos q+z^2}.$$
On the unit circle, $|1+z^{N+1}|^2=4\cos^2[(N+1)\varphi/2]$ and $|1-2z\cos q+z^2|^2=4(\cos\varphi-\cos q)^2$. With the prefactor from (7),
$$k(\varphi)=\frac{2\sin^2q}{N+1}\;\frac{\cos^2[(N+1)\varphi/2]}{(\cos\varphi-\cos q)^2}.\tag{9}$$
At $\varphi=\pm q$ numerator and denominator vanish together, and the value is the finite limit. Equation (9) displays the positivity that was imposed: $k$ is a ratio of squares.

## 8. Variance of a smeared level

By (5), the variance about the mean is
$$\sigma^2=\langle x^2\rangle-\langle x\rangle^2=\frac{1-g_2}{2}+a^2\,(g_2-g_1^2).$$
We have $g_1=\cos q$. For $g_2$, use $\sin2q\cot q=2\cos^2q=1+\cos2q$ in (8):
$$g_2=\frac{(N-1)\cos2q+1+\cos2q}{N+1}=\frac{N\cos2q+1}{N+1}.$$
With $\cos2q=1-2\sin^2q$, the two combinations are
$$\frac{1-g_2}{2}=\frac{N\sin^2q}{N+1},$$
$$g_2-g_1^2=1-\frac{2N\sin^2q}{N+1}-1+\sin^2q=-\frac{(N-1)\sin^2q}{N+1}.$$
The variance for any $N\ge2$ is therefore
$$\boxed{\sigma^2(a)=\frac{N-a^2(N-1)}{N+1}\,\sin^2\frac{\pi}{N+1}}\tag{10}$$

Three consequences follow.

- The variance decreases with $a^2$. The peak is widest at the centre of the interval and narrowest at its ends, with $\sigma(\pm1)=\sigma(0)/\sqrt N$.
- The mean of the peak is $a\cos q$. It is displaced from $a$ towards the centre by $|a|(1-\cos q)$.
- The mean square distance from the true level is $\sigma^2+a^2(1-\cos q)^2$. Averaging with $a^2\to\tfrac12$ gives $\tfrac12\sin^2q+\tfrac12(1-\cos q)^2=1-\cos q$, which reproduces $Q_{\min}$.

## 9. Large $N$

Expand (10) in $1/N$ at fixed $a$. The two factors are
$$\sin^2\frac{\pi}{N+1}=\frac{\pi^2}{N^2}\Big[1-\frac2N+O(N^{-2})\Big],$$
$$\frac{N-a^2(N-1)}{N+1}=1-a^2+\frac{2a^2-1}{N}+O(N^{-2}).$$
In their product, the $1/N$ term in the bracket is $2a^2-1-2(1-a^2)=4a^2-3$, so
$$\boxed{\sigma^2(a)=\Big(\frac{\pi}{N}\Big)^2\Big[1-a^2+\frac{4a^2-3}{N}+O(N^{-2})\Big]}\tag{11}$$
For $|a|<1$ the leading width is $\sigma\simeq\pi\sqrt{1-a^2}/N$. At $a=\pm1$ the first term vanishes and the second gives $\sigma\simeq\pi/N^{3/2}$.

## 10. Choosing $N$ for a target resolution

Suppose that $\sigma_E\le\sigma_{\rm t}$ is required at every energy. By (10), the worst case is $a=0$. Since $N/(N+1)<1$ and $\sin q<q$,
$$\sigma_E\le S\sqrt{\frac{N}{N+1}}\,\sin q<\frac{\pi S}{N+1}.$$
It is therefore sufficient to take
$$N=\Big\lceil\frac{\pi S}{\sigma_{\rm t}}\Big\rceil-1 .\tag{12}$$

To see whether a smaller $N$ would also do, we need to know that the width at $a=0$ falls steadily with $N$. Write $N/(N+1)=1-q/\pi$, so that $\sigma^2(0)=(1-q/\pi)\sin^2q$. Its derivative with respect to $q$ is positive when $\tan q<2(\pi-q)$. At $q=\pi/3$, the largest value for $N\ge2$, this reads $\sqrt3<4\pi/3$, which is true. For smaller $q$ the left side falls and the right side grows. The width at $a=0$ thus decreases with each added moment, and testing $N-1$ decides whether (12) is minimal.

## 11. Disorder averaging

Let each realisation be $H=H_0+V$, where $V$ is diagonal in the site basis with random entries in $[-W/2,W/2]$. The local density of states at site $i$ is
$$\rho_i(E)=-\frac1\pi\,\mathrm{Im}\,G_{ii}(E+i0)=\sum_k|\langle i|k\rangle|^2\,\delta(E-E_k),$$
a weighted sum of levels, so each level is again replaced by (2). If $S$ and $N$ are the same for all realisations, the kernel does not depend on the disorder. Linearity then lets the average pass through it:
$$\overline{\rho_N}(x)=\int_{-1}^{1}\overline{\rho}(a)\,\delta_N(x;a)\,da .$$
The resolution of the averaged density is therefore that of a single realisation, (10). Averaging over more realisations does not sharpen it.

The common $S$ must cover every realisation. If the spectrum of $H_0$ lies in $[-S_0,S_0]$, then $|\langle\psi|H|\psi\rangle|\le S_0+W/2$ for every unit vector $\psi$, so $S=S_0+W/2$ is sufficient.

## 12. Illustration: a graphene lattice at 1 meV

Take the nearest-neighbour model on a periodic honeycomb lattice,
$$H_0=-t\sum_{\langle ij\rangle}\big(|i\rangle\langle j|+|j\rangle\langle i|\big),\qquad t>0 .$$
Every site has three bonds, so for a unit vector
$$|\langle\psi|H_0|\psi\rangle|\le t\sum_{\langle ij\rangle}2|\psi_i||\psi_j|\le t\sum_{\langle ij\rangle}\big(|\psi_i|^2+|\psi_j|^2\big)=3t .$$
The uniform state has energy $-3t$. The state with opposite signs on the two sublattices has energy $+3t$. The bandwidth is therefore $6t$, and $S_0=3t$.

We use an assumed hopping $t=$ 2.7 eV, which gives $S_0=$ 8.1 eV. For the target $\sigma_{\rm t}=$ 1 meV, equation (12) gives

$$N=\Big\lceil\frac{3\pi t}{\sigma_{\rm t}}\Big\rceil-1,$$

that is, $N=$ 25446 moments. Equation (10) then yields $\sigma_E=$ 0.999976 meV at $E=0$. With one moment fewer it would be 1.00002 meV, above the target, so this $N$ is the smallest that meets it.

With the same $N$, the resolution across the band is:

| Energy | $a$ | $\sigma_E$ (meV) | Displacement of the mean (meV) |
|---|---|---|---|
| $0$ | $0$ | 1.00 | 0 |
| $t$ | $1/3$ | 0.943 | 2.06 × 10⁻⁵ |
| $3t$ | $1$ | 0.00627 | 6.17 × 10⁻⁵ |

Now add site disorder with an assumed full width $W=$ 1 eV. The half-width grows to $S=3t+W/2=$ 8.6 eV, and the same target requires $N=$ 27017 moments in every realisation. The count rises because the kernel fixes the resolution relative to $S$: a wider energy window at the same $\sigma_{\rm t}$ needs proportionally more moments, up to the rounding in (12).